# Angular structure of PAW nonlocal strengths at spherical and cubic sites: a numerical check

```python
# PAW nonlocal strengths D_ij, i=(n,l,m), real harmonics, atomic units inside.
# D = dT + <phi|v1|phi> - <phit|v1t|phit> + int (vHt - v1Ht) Qhat ; nhat not in xc.
# Claims: spherical site -> D diagonal in l,m, m-independent, not diagonal in n.
# Cubic site -> d block = Dbar + kappa*diag(3 e_g,-2 t_2g), kappa = W4/sqrt(84 pi),
# W4 = radial integral of the K4 (cubic L=4) potential component; Dbar from dT and L=0.
# R,Rt: AE/pseudo radial waves; q[L]: moments of R R'-Rt Rt'; g[:,L]: compensation shape.
# Example: Ni2+ (LDA), t2g^6 eg^2, six point charges -2 (repulsion Q/|r-Rk|, Q=2).
import numpy as np, sympy as sp, itertools
from math import factorial, gamma, pi, sqrt
from scipy.special import lpmv
from scipy.linalg import eigh
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.spatial.transform import Rotation
from scipy.constants import physical_constants as pc
from sympy.physics.wigner import gaunt
from pyscf.dft import libxc
HA = pc['Hartree energy in eV'][0]; BOHR = pc['Bohr radius'][0]*1e10
S4 = sqrt(4*pi); S84 = sqrt(84*pi)
def out(label, val, unit=''): print(f"{label} = {val:.6g} {unit}".rstrip())

# ---------- angular grid: rotated Gauss product grid, no cubic symmetry ----------
def ylm(l, m, p):
    rr = np.sqrt((p**2).sum(0)); ct = np.clip(p[2]/rr, -1, 1); ph = np.arctan2(p[1], p[0]); a = abs(m)
    P = sqrt((2*l+1)/(4*pi)*factorial(l-a)/factorial(l+a))*(-1)**a*lpmv(a, l, ct)
    return P if m == 0 else sqrt(2)*P*(np.cos(a*ph) if m > 0 else np.sin(a*ph))
def allY(p, lmax): return np.array([ylm(l, m, p) for l in range(lmax+1) for m in range(-l, l+1)])
ct, wt = np.polynomial.legendre.leggauss(24); ph = 2*pi*np.arange(48)/48; st = np.sqrt(1-ct**2)
n = np.array([np.outer(st, np.cos(ph)).ravel(), np.outer(st, np.sin(ph)).ravel(), np.repeat(ct, 48)])
n = Rotation.from_rotvec([0.3, -0.7, 0.5]).as_matrix() @ n
wa = np.repeat(wt, 48)*2*pi/48
Y = allY(n, 6); Lof = np.array([l for l in range(7) for m in range(2*l+1)])
assert abs((Y*wa) @ Y.T - np.eye(49)).max() < 1e-11
YY = (Y[:16, None, :]*Y[None, :16, :]).reshape(256, -1)
G = ((YY*wa) @ Y.T).reshape(16, 16, 49)
for a in range(4):
    for b in range(4):
        for L in range(7):
            assert abs(G[a*a+a, b*b+b, L*L+L]-float(gaunt(a, b, L, 0, 0, 0))) < 1e-11
            if (a+b+L) % 2 or L > a+b or L < abs(a-b):
                assert abs(G[a*a:(a+1)**2, b*b:(b+1)**2, L*L:(L+1)**2]).max() < 1e-11
gv = np.array([-2., -2, 3, -2, 3])   # xy, yz, z2, xz, x2-y2
K4 = 1.25*sqrt(21)/S4*((n**4).sum(0)-0.6)
kv = np.zeros(9); kv[4] = sqrt(7/12); kv[8] = sqrt(5/12)
assert abs(kv @ Y[16:25]-K4).max() < 1e-11
# exact <d|K4|d> from sphere averages of monomials
x, y, z = sp.symbols('x y z')
df = lambda k: 1 if k <= 0 else k*df(k-2)
def avg(e):
    return sum(c*sp.Rational(df(a-1)*df(b-1)*df(d-1), df(a+b+d+1))
               for (a, b, d), c in sp.Poly(sp.expand(e), x, y, z).terms() if not (a % 2 or b % 2 or d % 2))
s15 = sp.sqrt(15); dp = [s15*x*y, s15*y*z, sp.sqrt(5)/2*(2*z*z-x*x-y*y), s15*x*z, s15/2*(x*x-y*y)]
Kp = 5*sp.sqrt(21)/4*(x**4+y**4+z**4-sp.Rational(3, 5))
assert sp.simplify(avg(Kp*Kp)-1) == 0
for i in range(5):
    for j in range(i, 5):
        assert sp.simplify(avg(dp[i]*dp[j]*Kp)-(int(gv[i])/sp.sqrt(21) if i == j else 0)) == 0
GK = G[4:9, 4:9, 16:25] @ kv
assert abs(GK-np.diag(gv)/S84).max() < 1e-11
out("<eg|K4|eg>", GK[2, 2]); out("<t2g|K4|t2g>", GK[0, 0])
# ---------- cubic groups: invariants per L and Schur test ----------
ops = []
for p in itertools.permutations(range(3)):
    Pm = np.eye(3)[list(p)]
    for sg in itertools.product([1, -1], repeat=3):
        M = np.diag(sg) @ Pm
        ops.append((M, round(np.linalg.det(Pm)), int(np.prod(sg)), (Y*wa) @ allY(M @ n, 6).T))
groups = {'Oh': lambda e, s: True, 'O': lambda e, s: e*s == 1, 'Td': lambda e, s: s == 1,
          'Th': lambda e, s: e == 1, 'T': lambda e, s: e == 1 and s == 1}
A5 = np.random.default_rng(1).normal(size=(5, 5)); A5 = A5+A5.T
for name, keep in groups.items():
    els = [o for o in ops if keep(o[1], o[2])]
    Pr = sum(o[3] for o in els)/len(els); cnt = []
    for L in range(7):
        ch = 0
        for M, e, s, U in els:
            th = np.arccos(np.clip((np.trace(e*s*M)-1)/2, -1, 1))
            ch += (e*s)**L*(1+2*sum(np.cos(k*th) for k in range(1, L+1)))
        tr = np.trace(Pr[L*L:(L+1)**2, L*L:(L+1)**2])
        assert abs(tr-ch/len(els)) < 1e-6; cnt.append(int(round(tr)))
    assert cnt[1] == cnt[2] == cnt[5] == 0 and cnt[3] == (name in ('Td', 'T'))
    assert abs(Pr[16:25, 16:25]-np.outer(kv, kv)).max() < 1e-10
    B5 = sum(o[3][4:9, 4:9] @ A5 @ o[3][4:9, 4:9].T for o in els)/len(els)
    B5 -= np.trace(B5)/5*np.eye(5)
    assert abs(B5-np.diag(gv)*B5[2, 2]/3).max() < 1e-10 and abs(B5[2, 2]) > 1e-3
    print(f"invariants of {name}, L=0..6:", cnt)

# ---------- radial grid, Poisson kernels, spherical LDA atom ----------
Z = 28; rc = 1.1/BOHR; Rq = 2.1/BOHR; Q = 2.0; h = 0.02; ns = 621
r = rc*np.exp(h*np.arange(-620, 186)); w = h*r; s = r*r
rs = r[:ns]; ws = w[:ns].copy(); ws[-1] /= 2
rg = np.maximum.outer(r, r); ra = np.minimum.outer(r, r)/rg; Kern = []
for L in range(7):   # diagonal term: Euler-Maclaurin correction for the kink
    K = ra**L/rg; K[np.diag_indices(len(r))] *= 1-h*(2*L+1)/12; Kern.append(4*pi/(2*L+1)*K)
k1 = int(np.argmin(abs(r-1/BOHR/2)))
ref = 4*pi/9*(quad(lambda t: t**10*np.exp(-t*t), 0, r[k1])[0]/r[k1]**5
              + r[k1]**4*quad(lambda t: t*np.exp(-t*t), r[k1], 20)[0])
assert abs(Kern[4][k1] @ (w*s*r**4*np.exp(-s))/ref-1) < 1e-5
assert abs(Kern[0] @ (w*s*np.exp(-2*r)/pi)-(-np.expm1(-2*r)/r-np.exp(-2*r))).max() < 1e-6
def xc(rho):
    e, v = libxc.eval_xc('LDA,VWN', np.ascontiguousarray(rho.ravel()), spin=0, deriv=1)[:2]
    return np.asarray(e).reshape(rho.shape)*rho, np.asarray(v[0]).reshape(rho.shape)
bas = {}
for l, (beta, nb) in enumerate([(1.8, 34), (1.7, 30), (1.6, 30), (1.6, 30)]):
    al = 0.004*beta**np.arange(nb); p = al[:, None]+al[None, :]
    S = gamma(l+1.5)/(2*p**(l+1.5)); N = 1/np.sqrt(np.diag(S)); NN = np.outer(N, N)
    H0 = ((2*l+3)*np.outer(al, al)/p*S-Z*gamma(l+1)/(2*p**(l+1)))*NN
    bas[l] = (al, N, S*NN, H0, N[:, None]*r**(l+1)*np.exp(-np.outer(al, s)))
def solve(l, V):
    al, N, S, H0, B = bas[l]; return eigh(H0+(B*(w*V)) @ B.T, S)
for l in range(4): assert abs(solve(l, 0*r)[0][0]/(-Z*Z/2/(l+1)**2)-1) < 5e-4
occ = {0: [2, 2, 2], 1: [6, 6], 2: [8]}
V = 26*(1-np.exp(-3*r))/r
for it in range(500):
    part = {}
    for l in occ:
        c = solve(l, V)[1][:, :len(occ[l])]
        part[l] = np.array(occ[l]) @ (c.T @ bas[l][4])**2/(4*pi*s)
    rho = part[0]+part[1]+part[2]; Vo = Kern[0] @ (w*s*rho)+xc(rho)[1]
    err = abs(r*(Vo-V)).max()
    if err < 1e-7: break
    V = V+0.3*(Vo-V)
assert err < 1e-7 and abs(4*pi*(w*s) @ rho-26) < 1e-6
nc = part[0]+part[1]; sc = rc*rc; sl = slice(ns-30, ns+30); cs = CubicSpline(s[sl], np.log(nc[sl]))
nct = nc.copy(); ds = s[:ns]-sc; nct[:ns] = nc[ns-1]*np.exp(cs(sc, 1)*ds+cs(sc, 2)*ds**2/2)
chan = [(0, 3), (1, 2), (2, 0), (2, 1), (3, 0)]; F, Fp, Ft, Ftp, eps = [], [], [], [], []
for l, k in chan:    # R = r^l f(s), s = r^2; pseudo f = cubic Taylor polynomial about rc^2
    e, c = solve(l, V); al = bas[l][0]; c = c[:, k]*bas[l][1]; eps.append(e[k])
    fd = lambda j, t: (c*(-al)**j) @ np.exp(-np.outer(al, np.atleast_1d(t)))
    sca = np.sign(fd(0, 0.01)[0])
    if (l, k) != (2, 0): sca /= sqrt(ws @ (rs**(l+1)*fd(0, s[:ns]))**2)
    f, fp = sca*fd(0, s), sca*fd(1, s); d = [sca*fd(j, sc)[0] for j in range(4)]
    ft, ftp = f.copy(), fp.copy()
    ft[:ns] = d[0]+d[1]*ds+d[2]*ds**2/2+d[3]*ds**3/6; ftp[:ns] = d[1]+d[2]*ds+d[3]*ds**2/2
    F.append(f); Fp.append(fp); Ft.append(ft); Ftp.append(ftp)
F, Fp, Ft, Ftp = map(np.array, (F, Fp, Ft, Ftp)); lc = np.array([c[0] for c in chan])
R = F*r**lc[:, None]; Rt = Ft*r**lc[:, None]
ci = np.array([c for c in range(5) for m in range(2*lc[c]+1)])
lm = np.array([lc[c]**2+m for c in range(5) for m in range(2*lc[c]+1)])
g = np.zeros((len(r), 7)); q = np.zeros((7, 5, 5))
for L in range(7):
    g[:ns-1, L] = (rs**L*(1-rs**2/sc)**3)[:-1]; g[:, L] /= w @ (g[:, L]*r**(L+2))
    wl = ws*rs**(L+2); q[L] = (R[:, :ns]*wl) @ R[:, :ns].T-(Rt[:, :ns]*wl) @ Rt[:, :ns].T
Dcore = S4*(ws*rs**2) @ (nc-nct)[:ns]-Z/S4
# ---------- kinetic difference: Cartesian gradients versus radial formula ----------
sol = lambda p: allY(p, 3)*np.sqrt((p**2).sum(0))**Lof[:16, None]
gr = []
for a in range(3):
    e = 0.01*np.eye(3)[:, a:a+1]
    gr.append((8*(sol(n+e)-sol(n-e))-(sol(n+2*e)-sol(n-2*e)))/0.12)
ix = np.ix_(lm, lm); M1 = ((Y[:16]*wa) @ Y[:16].T)[ix]
M2 = ((Y[:16]*wa) @ sum(n[a]*gr[a] for a in range(3)).T)[ix]
M3 = sum((gr[a]*wa) @ gr[a].T for a in range(3))[ix]
def kin(f, fp):
    li = lc[:, None]; A = (2*fp*r**(li+1))[:, :ns]; B = (f*r**(li-1.0))[:, :ns]; u = ws*rs**2
    rad = lambda a, b: ((a*u) @ b.T)[np.ix_(ci, ci)]
    cart = 0.5*(rad(A, A)*M1+rad(A, B)*M2+rad(B, A)*M2.T+rad(B, B)*M3)
    Rp = A+li*B
    return cart, 0.5*((Rp*u) @ Rp.T+li*(li+1)*((B*u) @ B.T))
(c1, f1), (c2, f2) = kin(F, Fp), kin(Ft, Ftp); dT = c1-c2; dTr = f1-f2
same = lm[:, None] == lm[None, :]
assert abs(dT-np.where(same, dTr[np.ix_(ci, ci)], 0)).max() < 1e-8
# ---------- D_ij by full quadrature ----------
def mat(v, Rx):
    A = ((v*wa) @ YY.T).reshape(ns, 16, 16)[:, lm][:, :, lm]; X = Rx[ci, :ns]
    return np.einsum('ia,ja,aij->ij', X*(ws*rs**2), X, A)
Gq = G[ix]*np.transpose(q[Lof][:, ci][:, :, ci], (1, 2, 0))
def hat(v, Lmax=6):
    I = (ws*rs**2) @ (((v*wa) @ Y.T)*g[:ns][:, Lof]); return Gq @ (I*(Lof <= Lmax))
def hartree(nLM, wt_):
    m = len(wt_); v = np.zeros((m, 49)); src = nLM[:m]*(wt_*s[:m])[:, None]
    for L in range(7): v[:, Lof == L] = Kern[L][:m, :m] @ src[:, Lof == L]
    return v, 0.5*(src*v).sum()
def dens(f):
    a = f @ Y[4:9]**2; aLM = Y @ (wa*a)
    nA = np.outer(R[2]**2, aLM); nA[:, 0] += S4*nc
    nP = np.outer(Rt[2]**2, aLM); nP[:, 0] += S4*nct
    nh = g[:, Lof]*aLM*q[Lof, 2, 2]; nh[:, 0] += Dcore*g[:, 0]
    return nA, nP, nh, np.outer(R[2, :ns]**2, a)+nc[:ns, None], np.outer(Rt[2, :ns]**2, a)+nct[:ns, None]
def ion(f):
    nA, nP, nh, rA, rP = dens(f); nuc = -Z/rs[:, None]
    v = dict(H1=hartree(nA, ws)[0] @ Y+nuc, H1t=hartree(nP+nh, ws)[0] @ Y,
             Ht=hartree(nP+nh, w)[0][:ns] @ Y, HA=hartree(nA, w)[0][:ns] @ Y+nuc,
             x=xc(rA)[1], xt=xc(rP)[1])
    DH = hat(v['Ht'])-hat(v['H1t'])+mat(v['H1'], R)-mat(v['H1t'], Rt)
    assert abs(DH-(mat(v['HA'], R)-mat(v['Ht'], Rt))).max() < 1e-8   # all-electron route
    return DH, mat(v['x'], R)-mat(v['xt'], Rt), v
def ext(sites):
    v = sum(Q/np.sqrt(rs[:, None]**2+P @ P-2*np.outer(rs, P @ n)) for P in np.array(sites, float))
    D = hat(v); assert abs(D-(mat(v, R)-mat(v, Rt))).max() < 1e-9
    return D, v
out("r_c", rc*BOHR, "A"); out("charge distance R (rough NiO value)", Rq*BOHR, "A"); out("Q", Q, "e^2")
for nm, e in zip(["4s", "4p", "3d", "4d", "4f"], eps): out(f"LDA eigenvalue {nm}", e*HA, "eV")
out("3d norm inside r_c", ws @ (rs*R[2, :ns])**2)
out("q0(3d,3d)", q[0, 2, 2]); out("q4(3d,3d)", q[4, 2, 2]*BOHR**4, "A^4")
out("dT(3d,3d)", dTr[2, 2]*HA, "eV")
# spherical site
DH, DX, _ = ion(np.full(5, 1.6)); Ds = dT+DH+DX
off = abs(Ds[~same]).max(); assert off < 1e-8
for a in range(5):
    for b in range(5):
        if lc[a] == lc[b]: assert np.ptp(np.diag(Ds[np.ix_(ci == a, ci == b)])) < 1e-8
assert abs(Ds[4, 9]) > 1e-3
out("spherical: max |D| off-diagonal in lm", off*HA, "eV")
for nm, i, j in [("4s,4s", 0, 0), ("4p,4p", 1, 1), ("3d,3d", 4, 4), ("3d,4d", 4, 9), ("4d,4d", 9, 9)]:
    out(f"spherical D({nm})", Ds[i, j]*HA, "eV")
# octahedral site
ft_, fe_ = 2.0, 1.0; fc = np.where(gv > 0, fe_, ft_); E3 = np.eye(3)
DH, DX, v = ion(fc); DE, ve = ext(np.vstack([E3, -E3])*Rq); D = dT+DH+DX+DE
u = ws*rs**2; c4 = 6*(fe_-ft_)/S84; npd = c4*(Rt[2]**2+q[4, 2, 2]*g[:, 4])
h1 = Kern[4][:ns, :ns] @ (u*c4*R[2, :ns]**2); h1t = Kern[4][:ns, :ns] @ (u*npd[:ns])
ht = (Kern[4] @ (w*s*npd))[:ns]; e4 = S84*Q*rs**4/(3*Rq**5)
assert abs((ve*wa) @ K4-e4).max() < 1e-10
def W(a, b, L, v1, v1t, vh):
    return u @ (v1*R[a, :ns]*R[b, :ns]-v1t*Rt[a, :ns]*Rt[b, :ns])+q[L, a, b]*(u @ (g[:ns, L]*vh))
p0 = lambda t: (t*wa) @ Y[0]; p4 = lambda t: (t*wa) @ K4; zero = 0*rs
out("n4/R^2 = 6(fe-ft)/sqrt(84pi)", c4)
for nm, a, b in [("3d,3d", 2, 2), ("3d,4d", 2, 3), ("4d,4d", 3, 3)]:
    kE, kH, kX = W(a, b, 4, zero, zero, e4)/S84, W(a, b, 4, h1, h1t, ht-h1t)/S84, W(a, b, 4, p4(v['x']), p4(v['xt']), zero)/S84
    Db = dTr[a, b]+W(a, b, 0, p0(v['H1']+v['x']), p0(v['H1t']+v['xt']), p0(v['Ht']+ve-v['H1t']))/S4
    kap = kE+kH+kX; blk = D[np.ix_(ci == a, ci == b)]
    assert abs(blk-Db*np.eye(5)-kap*np.diag(gv)).max() < 1e-7
    assert abs(5*kE-5/3*Q*q[4, a, b]/Rq**5) < 1e-10
    out(f"cubic Dbar({nm})", Db*HA, "eV"); out(f"cubic kappa({nm})", kap*HA, "eV")
    out(f"ratio (eg-Dbar)/(t2g-Dbar), {nm}", (blk[2, 2]-Db)/(blk[0, 0]-Db))
    if (a, b) == (2, 2):
        k33 = kap
        out("  kappa external", kE*HA, "eV"); out("  kappa Hartree", kH*HA, "eV"); out("  kappa xc", kX*HA, "eV")
        out("  W4", kap*S84*HA, "eV"); out("  6 Q q0 / R (external part of Dbar)", 6*Q*q[0, 2, 2]/Rq*HA, "eV")
        out("  D_eg", blk[2, 2]*HA, "eV"); out("  D_t2g", blk[0, 0]*HA, "eV")
        print(f"  D_eg - D_t2g = {(blk[2,2]-blk[0,0])*HA:.6g} eV = {blk[2,2]-blk[0,0]:.6g} Ha")
vA = v['HA']+v['x']+ve; mA = mat(vA, R); mP = mat(v['Ht']+v['xt']+ve, Rt)
out("  in-sphere AE eg-t2g", (mA[6, 6]-mA[4, 4])*HA, "eV"); out("  in-sphere pseudo eg-t2g", (mP[6, 6]-mP[4, 4])*HA, "eV")
cLM = (vA[k1]*wa) @ Y.T; n6 = np.linalg.norm(cLM[36:]); assert n6 > 1e-5
out("radius of potential sample", r[k1]*BOHR, "A")
out("  AE potential K4 component", cLM[16:25] @ kv*HA, "eV"); out("  AE potential |L=6| component", n6*HA, "eV")
assert max(abs(D[0, 1:]).max(), abs(D[1:4, 4:14]).max(), abs(D[4:14, 14:]).max()) < 1e-7
assert abs(D[1:4, 1:4]-D[1, 1]*E3).max() < 1e-7 and abs(D[1:4, 14:]).max() > 1e-5
out("cubic D(4pz,4f z3)", D[2, 17]*HA, "eV")
# D as derivative of the energy at fixed pseudo density: move charge from xy to z2
veLM = (ve*wa) @ Y.T; nP0 = dens(fc)[1]
def energy(f):
    nA, nP, nh, rA, rP = dens(f)
    return (hartree(nP0+nh, w)[1]+u @ (veLM*nh[:ns]).sum(1)+hartree(nA, ws)[1]-Z*S4*(ws*rs) @ nA[:ns, 0]
            - hartree(nP+nh, ws)[1]+u @ ((xc(rA)[0]-xc(rP)[0]) @ wa))
dl = 1e-3*np.array([-1., 0, 1, 0, 0]); fdv = (energy(fc+dl)-energy(fc-dl))/2e-3
assert abs(fdv-5*k33) < 1e-6
out("finite-difference dE/d(transfer xy->z2)", fdv*HA, "eV")
# other ligand shells and failure cases
spl = lambda M: M[6, 6]-M[4, 4]
assert abs(spl(hat(ve, 2))) < 1e-10 and abs(spl(DE)) > 1e-5
tet = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])*Rq/sqrt(3)
DT = ext(tet)[0]; DC = ext(np.vstack([tet, -tet]))[0]
assert abs(spl(DT)/spl(DE)+4/9) < 1e-7 and abs(spl(DC)/spl(DE)+8/9) < 1e-7
bt = DT[4:9, 4:9]-4*Q*q[0, 2, 2]/Rq*np.eye(5)
assert abs(bt-np.diag(gv)*spl(DT)/5).max() < 1e-9 and abs(DT[1:4, 4:9]).max() > 1e-5
out("tetrahedron/octahedron splitting", spl(DT)/spl(DE)); out("cube/octahedron splitting", spl(DC)/spl(DE))
out("tetrahedron D(4pz,3dxy)", DT[2, 4]*HA, "eV")
Rax = 2.3/BOHR; ax = np.diag([Rq, Rq, Rax]); DG = ext(np.vstack([ax, -ax]))[0]
assert abs(DG[6, 6]-DG[8, 8]) > 1e-5 and abs(DG[0, 6]) > 1e-5
out("tetragonal axial distance", Rax*BOHR, "A")
out("  D(z2)-D(x2-y2)", (DG[6, 6]-DG[8, 8])*HA, "eV"); out("  D(4s,3dz2)", DG[0, 6]*HA, "eV")
v4 = S84*Q/3*np.minimum(r, Rq)**4/np.maximum(r, Rq)**5; dev = []
for lam in (1.0, 0.1):
    se, stg = [solve(2, V+lam*c/S84*v4)[0][0]-eps[2] for c in (3, -2)]
    dev.append(se/stg+1.5); out(f"3d eigenvalue shift ratio eg/t2g, L=4 field x {lam}", se/stg)
assert abs(dev[0]) > 1e-3 and 5 < dev[0]/dev[1] < 20
print("ALL CHECKS PASSED")
```

Output:

```
<eg|K4|eg> = 0.184674
<t2g|K4|t2g> = -0.123116
invariants of Oh, L=0..6: [1, 0, 0, 0, 1, 0, 1]
invariants of O, L=0..6: [1, 0, 0, 0, 1, 0, 1]
invariants of Td, L=0..6: [1, 0, 0, 1, 1, 0, 1]
invariants of Th, L=0..6: [1, 0, 0, 0, 1, 0, 2]
invariants of T, L=0..6: [1, 0, 0, 1, 1, 0, 2]
r_c = 1.1 A
charge distance R (rough NiO value) = 2.1 A
Q = 2 e^2
LDA eigenvalue 4s = -21.4757 eV
LDA eigenvalue 4p = -14.9462 eV
LDA eigenvalue 3d = -28.9096 eV
LDA eigenvalue 4d = -7.08749 eV
LDA eigenvalue 4f = -3.63066 eV
3d norm inside r_c = 0.957976
q0(3d,3d) = 0.782147
q4(3d,3d) = 0.0456466 A^4
dT(3d,3d) = 240.836 eV
spherical: max |D| off-diagonal in lm = 1.47378e-12 eV
spherical D(4s,4s) = 28.2202 eV
spherical D(4p,4p) = 14.4395 eV
spherical D(3d,3d) = -30.2588 eV
spherical D(3d,4d) = -13.5899 eV
spherical D(4d,4d) = 2.81026 eV
n4/R^2 = 6(fe-ft)/sqrt(84pi) = -0.369349
cubic Dbar(3d,3d) = 34.1153 eV
cubic kappa(3d,3d) = -0.0625755 eV
ratio (eg-Dbar)/(t2g-Dbar), 3d,3d = -1.5
  kappa external = 0.0107293 eV
  kappa Hartree = -0.220697 eV
  kappa xc = 0.147392 eV
  W4 = -1.01653 eV
  6 Q q0 / R (external part of Dbar) = 64.3579 eV
  D_eg = 33.9276 eV
  D_t2g = 34.2405 eV
  D_eg - D_t2g = -0.312877 eV = -0.011498 Ha
cubic Dbar(3d,4d) = 43.8667 eV
cubic kappa(3d,4d) = -0.0606367 eV
ratio (eg-Dbar)/(t2g-Dbar), 3d,4d = -1.5
cubic Dbar(4d,4d) = 52.1485 eV
cubic kappa(4d,4d) = -0.0610501 eV
ratio (eg-Dbar)/(t2g-Dbar), 4d,4d = -1.5
  in-sphere AE eg-t2g = -0.208908 eV
  in-sphere pseudo eg-t2g = 0.103969 eV
radius of potential sample = 0.504247 A
  AE potential K4 component = -1.38732 eV
  AE potential |L=6| component = 0.0521187 eV
cubic D(4pz,4f z3) = 0.00325798 eV
finite-difference dE/d(transfer xy->z2) = -0.312877 eV
tetrahedron/octahedron splitting = -0.444444
cube/octahedron splitting = -0.888889
tetrahedron D(4pz,3dxy) = 0.00108922 eV
tetragonal axial distance = 2.3 A
  D(z2)-D(x2-y2) = -0.131583 eV
  D(4s,3dz2) = 0.00209071 eV
3d eigenvalue shift ratio eg/t2g, L=4 field x 1.0 = -1.29505
3d eigenvalue shift ratio eg/t2g, L=4 field x 0.1 = -1.47757
ALL CHECKS PASSED
```
